# Dipole Relaxation of Linear Rotors with Speed-Preserving Collisions: a program that tests the result

```python
"""
Result under test: M-diffusion of classical linear rotors gives, for frequent
collisions, C(t) = <u(0).u(t)> = 1/(1 + Gamma t), Gamma = 2 kT tau / I.
u: dipole axis; I: moment of inertia; tau: mean time between collisions.
Collisions keep the angular speed and randomize its direction normal to u.
Internal time unit: tau. b = I/(2 kT tau^2), so Gamma tau = 1/b.
eps: fraction of collisions that also redraw the speed thermally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import comb, exp1

rng = np.random.default_rng(2718)

# Quadrature in x = I omega^2/(2 kT), fine near x = 0 for late times
edges = np.r_[0.0, np.geomspace(1e-6, 45.0, 60)]
gl_x, gl_w = np.polynomial.legendre.leggauss(20)
half = np.diff(edges) / 2
X = (edges[:-1, None] + half[:, None] * (1 + gl_x)).ravel()
W = (half[:, None] * gl_w).ravel() * np.exp(-X)


def fixed_speed(omega, t):
    """Damped-oscillator correlation for one angular speed."""
    q = np.sqrt(0.25 - np.asarray(omega)**2 + 0j)
    fast = 0.5 + q
    slow = np.asarray(omega)**2 / fast
    value = fast * np.exp(-slow * t) - slow * np.exp(-fast * t)
    return np.real(value / (2 * q))


def thermal_decay(t, b):
    return float(np.sum(W * fixed_speed(np.sqrt(X / b), t)))


def thermal_speeds(n, b):
    """Speed from two Gaussian angular velocity components."""
    parts = rng.normal(0, np.sqrt(0.5 / b), (2, n))
    return np.hypot(parts[0], parts[1])


def simulate(omega, times, eps=0.0, b=None):
    """Random trajectories of the axis; returns means and standard errors."""
    omega = omega.copy()
    n = omega.size
    u = np.zeros((3, n))
    e = np.zeros((3, n))
    u[2] = 1.0
    e[0] = 1.0
    means, errors, now = [], [], 0.0
    for target in times:
        left = np.full(n, target - now)
        while left.max() > 0:
            draw = rng.exponential(1.0, n)
            hit = draw < left
            dt = np.minimum(draw, left)
            left = left - dt
            c, s = np.cos(omega * dt), np.sin(omega * dt)
            u, e = u * c + e * s, e * c - u * s
            phi = np.where(hit, rng.uniform(0, 2 * np.pi, n), 0.0)
            normal = np.array([u[1] * e[2] - u[2] * e[1],
                               u[2] * e[0] - u[0] * e[2],
                               u[0] * e[1] - u[1] * e[0]])
            e = e * np.cos(phi) + normal * np.sin(phi)
            if eps > 0:
                redraw = hit & (rng.random(n) < eps)
                omega[redraw] = thermal_speeds(int(redraw.sum()), b)
        now = target
        means.append(u[2].mean())
        errors.append(u[2].std() / np.sqrt(n))
    return np.array(means), np.array(errors)


def scaled_e1(z):
    """exp(z) E1(z), with the asymptotic series at large |z|."""
    z = np.atleast_1d(np.asarray(z, dtype=complex))
    out = np.zeros_like(z)
    large = np.abs(z) > 40
    out[~large] = np.exp(z[~large]) * exp1(z[~large])
    term = 1 / z[large]
    total = term.copy()
    for k in range(1, 25):
        term = -term * k / z[large]
        total = total + term
    out[large] = total
    return out


def exchange_transform(s, b, eps):
    """Laplace transform of C when a fraction eps redraws the speed."""
    p = s + eps
    rest = p + 1 - eps
    h = rest * b * scaled_e1(b * p * rest)
    return h / (1 - eps * h)


def exchange_decay(t, b, eps, a=18.4, n=4000, m=12):
    """Inverse Laplace transform: Fourier series with Euler summation."""
    k = np.arange(n + m + 1)
    s = (a + 2j * np.pi * k) / (2 * t)
    terms = (-1.0)**k * np.real(exchange_transform(s, b, eps))
    terms[0] *= 0.5
    partial = np.cumsum(terms)[n:]
    weights = comb(m, np.arange(m + 1)) / 2.0**m
    return float(np.exp(a / 2) / t * np.sum(weights * partial))


def loss_algebraic(z):
    return float(z * np.real(scaled_e1(1j * z))[0])


def loss_debye(z):
    return z / (1 + z * z)


def loss_full(z, b):
    w = z / b
    return float(w * np.real(exchange_transform(1j * w, b, 0.0))[0])


def peak_and_width(loss):
    best = minimize_scalar(lambda y: -loss(np.exp(y)), bounds=(-3, 3),
                           method="bounded", options={"xatol": 1e-9})
    z, height = np.exp(best.x), -best.fun
    low = brentq(lambda v: loss(v) - height / 2, 1e-5, z)
    high = brentq(lambda v: loss(v) - height / 2, z, 1e3)
    return z, height, np.log10(high / low)


# Worked example: round model parameters
inertia_uA2, temperature, tau_ps = 80.0, 300.0, 0.05
inertia = inertia_uA2 * const.atomic_mass * 1e-20
kT = const.k * temperature
tau = tau_ps * 1e-12
b = inertia / (2 * kT * tau**2)
gamma = 2 * kT * tau / inertia
decay_ps = 1e12 / gamma

# Fixed speed: trajectories and explicit collision series
for speed in (0.3, 1.5):
    mean, err = simulate(np.full(100000, speed), [2.0, 5.0])
    theory = np.array([fixed_speed(speed, t) for t in (2.0, 5.0)])
    assert np.all(np.abs(mean - theory) < 5 * err)
s0, w0 = 0.3, 0.7
flight = quad(lambda t: np.exp(-(s0 + 1) * t) * np.cos(w0 * t), 0, 50,
              epsabs=1e-12, limit=200)[0]
series = sum(flight**(n + 1) for n in range(200))
direct = quad(lambda t: np.exp(-s0 * t) * float(fixed_speed(w0, t)), 0, 100,
              epsabs=1e-12, limit=300)[0]
assert abs(series - direct) < 1e-8
small = 0.05
for t in (400.0, 1000.0):
    assert abs(fixed_speed(small, t) - np.exp(-small**2 * t)) < 2 * small**2

# Thermal average: trajectories, with and without speed exchange
mc_times = np.array([1.0, 3.0]) * b
mc_m, err_m = simulate(thermal_speeds(40000, b), mc_times)
full_m = np.array([thermal_decay(t, b) for t in mc_times])
assert np.all(np.abs(mc_m - full_m) < 5 * err_m)
assert abs(mc_m[1] - np.exp(-3)) > 20 * err_m[1]
mc_x, err_x = simulate(thermal_speeds(40000, b), mc_times, 0.1, b)
full_x = np.array([exchange_decay(t, b, 0.1) for t in mc_times])
assert np.all(np.abs(mc_x - full_x) < 5 * err_x)

# Limit, first correction, and the tail at any collision rate
theta_grid = np.geomspace(1e-3, 100, 120)
worst = max(abs(thermal_decay(b * q, b) - 1 / (1 + q)) for q in theta_grid)
assert worst < 1.1 / b


def first_order(q, bb):
    return 1 / (1 + q) + ((1 - q) / (1 + q)**3 - np.exp(-bb * q)) / bb


for q in (0.5, 3.0):
    r1 = thermal_decay(200 * q, 200.0) - first_order(q, 200.0)
    r2 = thermal_decay(800 * q, 800.0) - first_order(q, 800.0)
    assert 13 < r1 / r2 < 19
early = 1.0
assert abs(thermal_decay(early, 800.0) - first_order(early / 800, 800.0)) < 2e-5
b_rare, late = 0.5, 4000.0
tail_ratio = thermal_decay(late, b_rare) * late / b_rare
assert abs(tail_ratio - 1 + (1 + b_rare) / late) < 1e-5

# Slow rotors carry the surviving correlation
q_slow = 10.0
c_speed = fixed_speed(np.sqrt(X / b), b * q_slow)
energy_left = np.sum(W * X * c_speed) / np.sum(W * c_speed)
assert abs(energy_left * (1 + q_slow) - 1) < 0.02

# Integral of C grows logarithmically
integral = quad(lambda q: thermal_decay(b * q, b), 0, 100, limit=200,
                epsabs=1e-7)[0]
assert abs(integral - np.log(101)) < 3 / b

# Laplace inversion, Debye limit, and late rates with speed exchange
for q in (1.0, 3.0, 10.0):
    assert abs(exchange_decay(b * q, b, 0.0) - thermal_decay(b * q, b)) < 1e-6
    assert abs(exchange_decay(b * q, b, 1.0) - np.exp(-q)) < 0.01


def late_rate(eps):
    """Late exponential rate in units of Gamma for b >> 1."""
    k = eps * b
    y = brentq(lambda v: np.real(scaled_e1(v))[0] - 1 / k, 1e-300, k)
    return k - y


slope = np.log(exchange_decay(6 * b, b, 0.1) / exchange_decay(8 * b, b, 0.1)) / 2
assert abs(slope / late_rate(0.1) - 1) < 0.05

# Dielectric loss
for z in (0.2, 1.0, 3.0):
    ft = quad(lambda q: 1 / (1 + q), 0, np.inf, weight="cos", wvar=z,
              limlst=200)[0]
    assert abs(z * ft - loss_algebraic(z)) < 1e-6
z_low = 1e-4
assert abs(loss_algebraic(z_low) / z_low + np.log(z_low) + np.euler_gamma) < 1e-3
peak_a = peak_and_width(loss_algebraic)
peak_d = peak_and_width(loss_debye)
peak_f = peak_and_width(lambda z: loss_full(z, b))
assert abs(peak_f[1] / peak_a[1] - 1) < 3 / b

# Sizes of neglected effects
dipole_D, density_cm3, field_MVcm, mass_u, range_nm = 0.7, 1e20, 0.01, 60.0, 0.03
dipole = dipole_D * 1e-21 / const.c
coupling = dipole**2 * density_cm3 * 1e6 / (4 * np.pi * const.epsilon_0 * kT)
coupling_ps = (1 / coupling - 1) * decay_ps
field_ratio = dipole * field_MVcm * 1e8 / kT
quantum_ratio = const.hbar**2 / (2 * inertia * kT)
quantum_ps = inertia**2 / (const.hbar**2 * tau) * 1e12
duration_ps = range_nm * 1e-9 / np.sqrt(kT / (mass_u * const.atomic_mass)) * 1e12
one_percent = brentq(lambda q: thermal_decay(b * q, b) - 0.01, 10, 300)

print(f"moment of inertia I = {inertia_uA2:.0f} u angstrom^2 = {inertia:.4e} kg m^2")
print(f"temperature = {temperature:.0f} K, tau = {tau_ps:.2f} ps")
print(f"rms angular speed = {np.sqrt(2*kT/inertia)*1e-12:.3f} rad/ps")
print(f"b = I/(2kT tau^2) = {b:.2f}, 1/b = {1/b:.4f}")
print(f"Gamma = {gamma*1e-12:.4f} 1/ps, 1/Gamma = {decay_ps:.3f} ps")
print("t (ps): C full model, 1/(1+Gamma t), exp(-Gamma t)")
for t_ps in (0.05, 1, 3, 10, 30, 100):
    q = t_ps / decay_ps
    print(f"  {t_ps:6.2f}: {thermal_decay(b*q, b):.5f}, {1/(1+q):.5f}, {np.exp(-q):.3e}")
print(f"largest |full - algebraic| on grid = {worst:.5f}")
print(f"time to C=0.01: full {one_percent*decay_ps:.1f} ps, "
      f"exponential {np.log(100)*decay_ps:.1f} ps")
print("trajectories at Gamma t = 1, 3: C, standard error, full model")
for i in range(2):
    print(f"  eps=0:   {mc_m[i]:.4f}, {err_m[i]:.4f}, {full_m[i]:.4f}")
    print(f"  eps=0.1: {mc_x[i]:.4f}, {err_x[i]:.4f}, {full_x[i]:.4f}")
print(f"tail test b={b_rare}, t={late:.0f} tau: C t/(b tau) = {tail_ratio:.6f}")
print(f"energy of surviving rotors at Gamma t=10: {energy_left:.4f} kT")
print(f"Gamma * integral of C to Gamma t=100: {integral:.4f}; ln(101)={np.log(101):.4f}")
print("loss peak: frequency/Gamma, GHz, height, full half-height width (decades)")
for name, pk in (("algebraic", peak_a), ("full model", peak_f), ("Debye", peak_d)):
    ghz = pk[0] * gamma / (2 * np.pi) * 1e-9
    print(f"  {name}: {pk[0]:.4f}, {ghz:.2f}, {pk[1]:.4f}, {pk[2]:.3f}")
print(f"loss ratio algebraic/Debye at z=0.01: {loss_algebraic(0.01)/loss_debye(0.01):.3f}")
print("speed exchange eps: eps*b, C at Gamma t=1, 3, 10, leading-order asymptotic rate/Gamma")
for eps in (0.001, 0.01, 0.1, 1.0):
    c = [exchange_decay(b * q, b, eps) for q in (1.0, 3.0, 10.0)]
    print(f"  {eps:5.3f}: {eps*b:.3f}, {c[0]:.4f}, {c[1]:.4f}, {c[2]:.2e}, {late_rate(eps):.4f}")
print(f"late rate/Gamma from decay slope, eps=0.1: {slope:.4f}")
print(f"quantum: hbar^2/(2I kT) = {quantum_ratio:.2e}, tail limit about {quantum_ps:.0f} ps")
print(f"inputs: dipole {dipole_D} D, solute density {density_cm3:.0e} cm^-3")
print(f"unscreened dipole coupling/kT = {coupling:.2e}; equals slow-rotor energy at {coupling_ps:.0f} ps")
print(f"field {field_MVcm} MV/cm: dipole energy/kT = {field_ratio:.2e}")
print(f"collision inputs: mass {mass_u:.0f} u, force range {range_nm} nm")
print(f"collision duration = {duration_ps:.3f} ps, over tau = {duration_ps/tau_ps:.2f}")
print("all tests passed")
```

Printed output:

```
moment of inertia I = 80 u angstrom^2 = 1.3284e-45 kg m^2
temperature = 300 K, tau = 0.05 ps
rms angular speed = 2.497 rad/ps
b = I/(2kT tau^2) = 64.15, 1/b = 0.0156
Gamma = 0.3118 1/ps, 1/Gamma = 3.207 ps
t (ps): C full model, 1/(1+Gamma t), exp(-Gamma t)
    0.05: 0.99428, 0.98465, 9.845e-01
    1.00: 0.76735, 0.76232, 7.321e-01
    3.00: 0.51684, 0.51670, 3.924e-01
   10.00: 0.24237, 0.24284, 4.425e-02
   30.00: 0.09647, 0.09658, 8.664e-05
  100.00: 0.03106, 0.03108, 2.878e-14
largest |full - algebraic| on grid = 0.01330
time to C=0.01: full 317.5 ps, exponential 14.8 ps
trajectories at Gamma t = 1, 3: C, standard error, full model
  eps=0:   0.4972, 0.0025, 0.5000
  eps=0.1: 0.4107, 0.0024, 0.4101
  eps=0:   0.2518, 0.0029, 0.2495
  eps=0.1: 0.0691, 0.0029, 0.0695
tail test b=0.5, t=4000 tau: C t/(b tau) = 0.999625
energy of surviving rotors at Gamma t=10: 0.0906 kT
Gamma * integral of C to Gamma t=100: 4.6153; ln(101)=4.6151
loss peak: frequency/Gamma, GHz, height, full half-height width (decades)
  algebraic: 0.7705, 38.23, 0.3479, 1.740
  full model: 0.7916, 39.28, 0.3514, 1.750
  Debye: 1.0000, 49.62, 0.5000, 1.144
loss ratio algebraic/Debye at z=0.01: 4.044
speed exchange eps: eps*b, C at Gamma t=1, 3, 10, leading-order asymptotic rate/Gamma
  0.001: 0.064, 0.4976, 0.2375, 6.39e-02, 0.0641
  0.010: 0.641, 0.4792, 0.1664, 6.21e-03, 0.4591
  0.100: 6.415, 0.4101, 0.0695, 1.39e-04, 0.8770
  1.000: 64.145, 0.3735, 0.0505, 4.60e-05, 0.9849
late rate/Gamma from decay slope, eps=0.1: 0.8878
quantum: hbar^2/(2I kT) = 1.01e-03, tail limit about 3174 ps
inputs: dipole 0.7 D, solute density 1e+20 cm^-3
unscreened dipole coupling/kT = 1.18e-03; equals slow-rotor energy at 2708 ps
field 0.01 MV/cm: dipole energy/kT = 5.64e-04
collision inputs: mass 60 u, force range 0.03 nm
collision duration = 0.147 ps, over tau = 2.94
all tests passed
```
